**Depletion radius of a charged dislocation**

A line with one elementary charge per length *a*, in a crystal with fixed, singly charged opposite dopants of density *N*, has the equal-charge depletion radius *R* = 1/√(π*aN*). For *a* = 0.40 nm and *N* = 10²⁰ cm⁻³ the output gives *R* = 2.82 nm. The program asserts that a disc of dopants cancels the outside Coulomb field at this radius for four pairs of *a* and *N*, and that the carrier energy formula agrees with a separate integral of the logarithmic potential. It solves the radial Poisson equation for classical carriers and asserts that the half-density radius approaches *R*, and the extra core energy approaches *kT*, when *R* is much larger than the screening length *L*. For rough n-type GaN parameters, a Fermi–Dirac solution shows a broad edge, with half the bulk density near 2.3 nm, while the equal-charge radius stays at 2.82 nm. Further assertions cover the field of a row of point charges and the 19% spread in radius caused by random dopants in a segment holding seven line charges.

## Numerical check

```python
# Result under test: a line with one charge per length a, in a crystal with
# fixed opposite dopants of density N, uncovers a cylinder of radius
# R = 1/sqrt(pi*a*N).  Lengths are in nm, energies in eV.
# U is the energy of a mobile carrier repelled by the line; U = 0 in the bulk.
# Rough n-type GaN values are used for permittivity, mass and gap.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

spacing = 0.4
doping_cm3 = 1e20
doping = doping_cm3 * 1e-21
permittivity = 10.0
mass_ratio = 0.2
gap = 3.4
temperature = 300.0
core = 0.4
gan_repeat = 0.52
thermal = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
curvature = 4 * np.pi * coulomb * doping


def depletion_radius(a, density):
    return 1 / np.sqrt(np.pi * a * density)


radius = depletion_radius(spacing, doping)

# Coulomb quadrature: which disc of dopants cancels the field outside?
nodes, weights = np.polynomial.legendre.leggauss(40)
angles = np.arange(400) * 2 * np.pi / 400


def outside_field(disc_radius, a, density, distance=12.0):
    r = 0.5 * disc_radius * (nodes + 1)
    wr = 0.5 * disc_radius * weights
    rr, tt = np.meshgrid(r, angles, indexing="ij")
    along = distance - rr * np.cos(tt)
    square = distance**2 + rr**2 - 2 * distance * rr * np.cos(tt)
    kernel = rr * along / square
    disc = density * np.sum(wr[:, None] * kernel) * 2 * np.pi / 400
    return disc - 1 / (a * distance)


for a, density in [(0.4, 0.1), (0.8, 0.1), (0.4, 0.05), (0.52, 0.1)]:
    found = brentq(outside_field, 0.5, 8.0, args=(a, density))
    assert abs(found / depletion_radius(a, density) - 1) < 1e-8
radius_coulomb = brentq(outside_field, 0.5, 8.0, args=(spacing, doping))


def abrupt_energy(r, strength):
    return strength / 4 * (radius**2 * np.log(radius**2 / r**2)
                           - radius**2 + r**2)


# Sum the logarithmic potential of the disc along rays from the field point.
ray_angles = np.arange(4000) * 2 * np.pi / 4000
for r in (0.4, 1.0, 2.0, 2.6):
    ray = (-r * np.cos(ray_angles)
           + np.sqrt(radius**2 - r**2 * np.sin(ray_angles)**2))
    log_area = 2 * np.pi * np.mean(ray**2 / 2 * np.log(ray) - ray**2 / 4)
    summed = 2 * coulomb * (doping * log_area - np.log(r) / spacing)
    assert abs(summed - abrupt_energy(r, curvature)) < 1e-7

energy_core = abrupt_energy(core, curvature)
step = 1e-4
field_core = (abrupt_energy(core - step, curvature)
              - abrupt_energy(core + step, curvature)) / (2 * step)
field_gauss = 2 * coulomb * (1 / spacing - np.pi * core**2 * doping) / core
assert abs(field_core / field_gauss - 1) < 1e-5


# Full radial Poisson equation; uncovered(U) is net charge density / (e*N).
def solve_profile(uncovered, strength, outer):
    flux = strength * (1 / (2 * np.pi * spacing * doping) - core**2 / 2)

    def equations(r, y):
        return np.vstack([y[1] / r, strength * r * uncovered(y[0])])

    def boundaries(inner, far):
        return np.array([inner[1] + flux, far[0]])

    mesh = np.linspace(core, outer, 600)
    inside = mesh < radius
    guess = np.zeros((2, mesh.size))
    guess[0, inside] = abrupt_energy(mesh[inside], strength)
    guess[1, inside] = -strength / 2 * (radius**2 - mesh[inside]**2)
    answer = solve_bvp(equations, boundaries, mesh, guess,
                       tol=1e-6, max_nodes=40000)
    assert answer.success, answer.message
    return answer.sol


def level_radius(profile, uncovered, carrier_fraction, outer):
    return brentq(lambda r: 1 - uncovered(profile(r)[0]) - carrier_fraction,
                  core, outer)


# Classical carriers, with U in units of kT and L the screening length.
def classical(u):
    return 1 - np.exp(-np.clip(u, -5, 700))


classical_rows = []
for ratio in (5, 10, 20, 40):
    length = radius / ratio
    outer = radius + 12 * length
    profile = solve_profile(classical, 1 / length**2, outer)
    half = level_radius(profile, classical, 0.5, outer)
    excess = profile(core)[0] - abrupt_energy(core, 1 / length**2)
    classical_rows.append((ratio, half, excess))
assert abs(classical_rows[0][1] / radius - 1) < 0.10
assert abs(classical_rows[-1][1] / radius - 1) < 0.01
assert abs(classical_rows[-1][2] - 1) < 0.15

# Fermi-Dirac electrons in a parabolic band.
mass = mass_ratio * const.m_e
state_scale = (2 * mass * const.k * temperature / const.hbar**2)**1.5
state_scale *= 1e-27 / (2 * np.pi**2)
y = np.linspace(0, 11, 2201)
eta_table = np.linspace(-90, 35, 1251)
exponent = np.clip(y[None, :]**2 - eta_table[:, None], -700, 700)
integrand = 2 * y**2 / (1 + np.exp(exponent))
integral = np.sum((integrand[:, 1:] + integrand[:, :-1]) / 2, axis=1)
integral *= y[1] - y[0]
log_density = CubicSpline(eta_table, np.log(state_scale * integral))
eta_bulk = brentq(lambda eta: log_density(eta) - np.log(doping), -5, 34)
fermi = eta_bulk * thermal
density_slope = doping * log_density(eta_bulk, 1) / thermal
screening = 1 / np.sqrt(4 * np.pi * coulomb * density_slope)


def degenerate(u):
    eta = np.clip(eta_bulk - u / thermal, -90, 35)
    return 1 - np.exp(log_density(eta)) / doping


outer = radius + 14 * screening
gan = solve_profile(degenerate, curvature, outer)
r10, r50, r90 = [level_radius(gan, degenerate, f, outer)
                 for f in (0.1, 0.5, 0.9)]
energy_gan = gan(core)[0]
fine = np.linspace(core, outer, 20001)
moment = 2 * fine * degenerate(gan(fine)[0])
missing = core**2 + np.sum((moment[1:] + moment[:-1]) / 2) * (fine[1] - fine[0])
equal_charge_radius = np.sqrt(missing)
assert abs(equal_charge_radius / radius - 1) < 1e-3
assert 1 - degenerate(energy_gan) < 1e-3
assert 0.6 * radius < r50 < radius
assert energy_gan < gap

# Length at which confinement energy equals the quadratic edge energy.
kinetic = const.hbar**2 / mass / const.e * 1e18
quantum_length = (kinetic / curvature)**0.25

# Explicit row of point charges against a uniform line.
index = np.arange(-20000, 20001)


def row_error(r):
    row = np.sum(r / (r**2 + (index * spacing)**2)**1.5)
    return row * spacing * r / 2 - 1


assert abs(row_error(radius)) < 1e-6
assert abs(row_error(core)) < 0.03

# Random dopants: radius that encloses as many dopants as line charges.
rng = np.random.default_rng(7)
charges = int(round(radius / spacing))
half_box = 7.0
volume = (2 * half_box)**2 * charges * spacing
samples = []
for trial in range(5000):
    count = rng.poisson(doping * volume)
    position = rng.uniform(-half_box, half_box, (count, 2))
    distance = np.sort(np.hypot(position[:, 0], position[:, 1]))
    samples.append(distance[charges - 1])
local_mean = np.mean(samples)
local_spread = np.std(samples) / local_mean
assert abs(local_mean / radius - 1) < 0.04
assert abs(local_spread * 2 * np.sqrt(charges) - 1) < 0.10

full_density = 1e14 / (np.pi * radius**2)
assert abs(full_density / (spacing * 1e-7 * doping_cm3) - 1) < 1e-10

print(f"charge spacing a: {spacing:.2f} nm")
print(f"dopant density N: {doping_cm3:.1e} cm^-3")
print(f"dopant density N: {doping:.3f} nm^-3")
print(f"depletion radius R: {radius:.3f} nm")
print(f"depletion radius R: {10 * radius:.2f} angstrom")
print(f"R from zero outside field: {radius_coulomb:.3f} nm")
print(f"cylinder cross-section: {np.pi * radius**2:.2f} nm^2")
print(f"R if a is doubled: {depletion_radius(2*spacing, doping):.3f} nm")
print(f"R if N is halved: {depletion_radius(spacing, doping/2):.3f} nm")
print(f"rough GaN axial repeat: {gan_repeat:.2f} nm")
print(f"R for that repeat: {depletion_radius(gan_repeat, doping):.3f} nm")
print(f"relative permittivity, rough: {permittivity:.1f}")
print(f"electron mass / free mass, rough: {mass_ratio:.2f}")
print(f"band gap, rough: {gap:.1f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal:.4f} eV")
print(f"core cutoff: {core:.2f} nm")
print(f"abrupt-edge energy at cutoff: {energy_core:.3f} eV")
print(f"abrupt-edge field at cutoff: {10 * field_core:.2f} MV/cm")
for ratio, half, excess in classical_rows:
    print(f"classical R/L = {ratio}: half-density radius {half:.3f} nm")
    print(f"classical R/L = {ratio}: extra core energy {excess:.3f} kT")
print(f"GaN Fermi energy above band edge: {fermi:.3f} eV")
print(f"GaN linear screening length: {screening:.3f} nm")
print(f"GaN radius at 10% carrier density: {r10:.3f} nm")
print(f"GaN radius at 50% carrier density: {r50:.3f} nm")
print(f"GaN radius at 90% carrier density: {r90:.3f} nm")
print(f"GaN equal-charge radius: {equal_charge_radius:.3f} nm")
print(f"GaN Fermi-Dirac energy at cutoff: {energy_gan:.3f} eV")
print(f"quantum edge length, estimate: {quantum_length:.2f} nm")
print(f"point-row field error at cutoff: {100 * row_error(core):.2f} %")
print(f"mean dopant spacing N^(-1/3): {doping**(-1/3):.2f} nm")
print(f"line charges in sampled segment: {charges}")
print(f"sampled segment length: {charges * spacing:.2f} nm")
print(f"random-dopant mean radius: {local_mean:.2f} nm")
print(f"random-dopant radius spread: {100 * local_spread:.1f} %")
print(f"line density for full depletion: {full_density:.2e} cm^-2")
print("done: every assertion held")
```

Output:

```
charge spacing a: 0.40 nm
dopant density N: 1.0e+20 cm^-3
dopant density N: 0.100 nm^-3
depletion radius R: 2.821 nm
depletion radius R: 28.21 angstrom
R from zero outside field: 2.821 nm
cylinder cross-section: 25.00 nm^2
R if a is doubled: 1.995 nm
R if N is halved: 3.989 nm
rough GaN axial repeat: 0.52 nm
R for that repeat: 2.474 nm
relative permittivity, rough: 10.0
electron mass / free mass, rough: 0.20
band gap, rough: 3.4 eV
temperature: 300 K
thermal energy kT: 0.0259 eV
core cutoff: 0.40 nm
abrupt-edge energy at cutoff: 1.054 eV
abrupt-edge field at cutoff: 17.64 MV/cm
classical R/L = 5: half-density radius 2.633 nm
classical R/L = 5: extra core energy 0.845 kT
classical R/L = 10: half-density radius 2.750 nm
classical R/L = 10: extra core energy 0.922 kT
classical R/L = 20: half-density radius 2.792 nm
classical R/L = 20: extra core energy 0.961 kT
classical R/L = 40: half-density radius 2.808 nm
classical R/L = 40: extra core energy 0.981 kT
GaN Fermi energy above band edge: 0.391 eV
GaN linear screening length: 1.205 nm
GaN radius at 10% carrier density: 1.537 nm
GaN radius at 50% carrier density: 2.283 nm
GaN radius at 90% carrier density: 4.038 nm
GaN equal-charge radius: 2.821 nm
GaN Fermi-Dirac energy at cutoff: 1.184 eV
quantum edge length, estimate: 1.20 nm
point-row field error at cutoff: 1.24 %
mean dopant spacing N^(-1/3): 2.15 nm
line charges in sampled segment: 7
sampled segment length: 2.80 nm
random-dopant mean radius: 2.78 nm
random-dopant radius spread: 19.0 %
line density for full depletion: 4.00e+12 cm^-2
done: every assertion held
```
